Why the Hohenberg-Kohn proof fails for the first-quantised Dirac-Coulomb Hamiltonian

**The argument under review**

The manuscript wants a density functional theory for N relativistic electrons in a static scalar potential energy v(r). It starts from

H_v = T + W + Σ_i v(r_i), T = Σ_i (cα·p_i + βmc²),

where W is the Coulomb repulsion and rest energy is included. The density n = Ψ†Ψ is summed over spinor components, integrated over all electrons but one and multiplied by N. The manuscript then writes:

"Let Ψ and Ψ' be the ground states for v and v', with energies E[v] and E[v']. By the variational principle, E[v] ≤ ⟨Ψ'|H_v|Ψ'⟩. Since H_v and H_v' differ only in the external potential,

E[v] ≤ E[v'] + ∫(v − v')n' d³r. (1)

The same holds with v and v' exchanged. The Hohenberg-Kohn theorem follows as in the non-relativistic case, because the form of T was never used."

The equality behind (1) is correct whenever Ψ' is an eigenstate of H_v' with energy E[v'], because a scalar potential enters the expectation value through the density alone. My questions concern the inequality. Does H_v have a minimum? If not, can another choice of state save the proof? If that fails too, what must be changed?

**1. Is there a minimum at fixed density?**

A free Dirac electron has energies down to −∞, so the full variational problem has no minimum. One might hope that fixing the density removes the trouble, since a universal functional needs only the infimum of ⟨T + W⟩ over states with a given n. This can be tested by construction.

Take any n with finite ∫|∇√n|² d³r. Define q = n/N, its profile q_z(z) = ∫∫q dx dy, and

f(z) = 2π ∫_{−∞}^{z} q_z(z₁) dz₁,

which rises from 0 to 2π. Choose a constant normalised spinor χ with α_zχ = −χ, and for integer j set

φ_j = √q e^{ijf} χ.

Every φ_j has density q. The orbitals are orthonormal, because f' = 2πq_z turns the overlap into an integral over θ = f:

⟨φ_j|φ_l⟩ = ∫ q_z e^{i(l−j)f} dz = (1/2π) ∫₀^{2π} e^{i(l−j)θ} dθ = δ_jl.

A determinant of N of them therefore has density Nq = n.

For the one-electron energy we need the derivative

∂_a(√q e^{ijf}) = e^{ijf}(∂_a√q + ij√q f' δ_az).

With p = −iħ∇ this gives

⟨T⟩_j = −iħc Σ_a (χ†α_aχ) ∫√q ∂_a√q d³r + jħc (χ†α_zχ) ∫q f' d³r + mc² χ†βχ.

The first integral is ½∫∂_a q d³r = 0. In the last term, α_zχ = −χ and βα_z = −α_zβ give

χ†βχ = −χ†βα_zχ = χ†α_zβχ = −χ†βχ,

so it vanishes. In the middle term χ†α_zχ = −1 and f' = 2πq_z, hence

⟨T⟩_j = −2πjħc ∫q_z² dz. (2)

The integral is positive. It is also finite: by the Schwarz inequality ∫|dq_z/dz| dz ≤ 2‖√q‖‖∂_z√q‖, so q_z is bounded, and ∫q_z² dz cannot exceed its maximum.

The repulsion does not compensate. All orbitals share χ, so each pair contributes a direct term minus an exchange term. The exchange term is the Coulomb self-energy of the complex charge distribution q e^{i(l−j)f}. In Fourier space this is an integral of |ρ(k)|²/k² with a positive factor, so it is not negative. Thus ⟨W⟩ lies between zero and the sum of direct terms. That sum is finite: since ∇·(r/r) = 2/r, integration by parts gives

∫q/r d³r = ½∫q ∇·(r/r) d³r = −∫√q (r/r)·∇√q d³r ≤ ‖√q‖‖∇√q‖,

for any choice of origin.

Now occupy j = J+1, …, J+N and let J grow. The density and ∫vn stay fixed, ⟨W⟩ stays bounded, and ⟨T⟩ falls without limit. For every such density,

inf_{Ψ→n} ⟨Ψ|T + W|Ψ⟩ = −∞.

A constrained search over all antisymmetric spinor states returns the same value, −∞, for all these densities. Inequality (1) then reads −∞ ≤ −∞ and says nothing about v.

The hydrogen atom gives the scale. Its non-relativistic 1s density is q = e^{−2r/a₀}/(πa₀³). At fixed z, s ds = r dr for the cylindrical radius s, so

q_z = (2/a₀³) ∫_{|z|}^{∞} r e^{−2r/a₀} dr = (1/a₀)(|z|/a₀ + ½) e^{−2|z|/a₀},

∫q_z² dz = (2/a₀)(1/32 + 1/16 + 1/16) = 5/(16a₀).

With ħc/a₀ = 3728.94 eV, equation (2) gives −2π × 0.3125 × 3728.94 eV ≈ −7322 eV for j = 1. The nuclear attraction at this density is −27.2 eV, so the total is −7.35 keV. For j = 1000 it is −7322 keV. The Dirac 1s energy is +511.0 keV, so these spinors lie far below it although their density is that of ordinary hydrogen. Most of the difference at j = 1 is the rest energy, which the choice of χ removes even at j = 0. The phase then lowers the energy by a further 7.3 keV per unit of j, and this part has no limit.

For two electrons with twice this density, in φ_j and φ_{j+1}, the repulsion is 17.007 − 2.633 ≈ 14.37 eV for every j. It cannot stop the fall of the kinetic energy, which by (2) is 2 × 7.32 ≈ 14.6 keV per unit of j for the two electrons together.

**2. Can "ground state" mean the lowest state in the gap?**

The manuscript might reply that nobody means the collapsing states. For one electron, let E[v] be the lowest bound level between −mc² and +mc². This is a well-defined eigenvalue, but not a minimum of ⟨h_v⟩, where h_v is the one-electron Hamiltonian. Inequality (1) then has to be examined case by case.

It holds when v and v' are each the field of a single point nucleus at the origin. Let ζ = Ze²/(4πε₀ħc) < 1, with 1s energy mc²√(1−ζ²), and let ψ' be the 1s state of charge Z'. The Hellmann-Feynman theorem needs only an eigenstate, so differentiating the energy with respect to ζ' gives

ħc⟨1/r⟩' = mc² ζ'/√(1−ζ'²).

In the field of Z the same state has

⟨h_Z⟩' = mc²√(1−ζ'²) + (ζ'−ζ)ħc⟨1/r⟩' = mc²(1−ζζ')/√(1−ζ'²).

This is no lower than mc²√(1−ζ²), because

(1−ζζ')² − (1−ζ²)(1−ζ'²) = (ζ−ζ')² ≥ 0.

For Z = 80 and Z' = 60 the values are 0.828 mc² for the trial state and 0.812 mc² for the true level. Here (1) is true, but it was proved by calculation, not by a variational principle.

Now consider a one-dimensional electron,

h = cσ_x p + σ_z mc² − λg(x),

where g is a Gaussian of unit area and standard deviation 0.15 ħ/mc. Well 1 has λ = 2.6 ħc and well 2 has λ = 3.2 ħc. These are strong fields, with depths of 6.9 and 8.5 mc². Diagonalisation in plane waves, in a periodic box of length 30 ħ/mc, puts the gap levels at −0.534 and −0.896 mc², and direct integration of the differential equation confirms them. Both levels are still inside the gap. Well 2 also binds a second level, at +0.935 mc²; "the gap level" below always means the lowest one.

Define the Hohenberg-Kohn difference

D(a,b) = ⟨ψ_b|h_a|ψ_b⟩ − E_a,

which (1) requires to be non-negative. The results are

D(1,2) = −0.093 mc² = −47 keV,
D(2,1) = −0.064 mc² = −33 keV.

The inequality fails in both directions.

The reason is seen by expanding the trial state in eigenstates of h_a, ψ_b = Σ_k c_kψ_k:

D(a,b) = Σ_k |c_k|² (ε_k − E_a).

States above the gap level contribute positively and states of the lower continuum negatively. For D(1,2) the two parts are +0.022 and −0.115 mc², with a weight of 13.6% in the lower continuum. For D(2,1) they are +0.032 and −0.096 mc², with a weight of 13.3%. In a problem with a minimum, the second kind of term does not exist.

The same failure appears in the slope of the level. Since dE/dλ = −⟨g⟩,

D(a,b) = E_b + (λ_a − λ_b)(dE/dλ)_b − E_a.

This is the height of the tangent drawn at λ_b above the curve at λ_a. A true minimum energy is an infimum of functions linear in λ, hence concave, and its tangents never lie below it. Solving for the slopes with the printed values gives

at λ = 2.6 ħc: dE/dλ = (−0.0639 − 0.3625)/0.6 = −0.711 mc/ħ,
at λ = 3.2 ħc: dE/dλ = −(0.3625 − 0.0928)/0.6 = −0.450 mc/ħ,

where 0.3625 mc² is the difference of the two levels. The deeper well thus holds less density at its centre, as measured by ⟨g⟩. This fits the shape of the tails. Outside the well E² = m²c⁴ + p²c² with imaginary p, so the state decays as e^{−κ|x|} with ħcκ = √(m²c⁴ − E²). The decay length 1/κ grows from 1.2 to 2.3 ħ/mc between the two wells, as the level approaches −mc².

These numbers do not show that two potentials share a density. They show that the proof has lost its premise. Adding the two differences gives

D(a,b) + D(b,a) = ∫(v_a − v_b)(n_b − n_a) dx.

If the densities were equal, the sum would be zero. When both terms are known to be non-negative, each must then vanish, which is the core of the Hohenberg-Kohn argument. When their signs are free, nothing follows. Whether the map from potentials to gap-state densities is one-to-one remains a separate question.

**3. First repair: a fixed positive-energy space**

Let Λ₊ project every electron onto the positive-energy states of the free Dirac operator, and admit only states with Λ₊Ψ = Ψ. For one electron in this space,

⟨cα·p + βmc²⟩ = ⟨√(p²c² + m²c⁴)⟩ ≥ mc².

If v is bounded below, each electron contributes at least mc² + inf v. Since W ≥ 0, the N-electron energy is at least N(mc² + inf v).

A point nucleus needs more care, because −1/r has no lower bound. Let φ(k) be the normalised amplitude in wave-vector space. The Fourier transform of 1/r is 4π/k², so

⟨1/r⟩ = (1/2π²) ∬ φ*(k)φ(k')/|k−k'|² d³k d³k'.

The arithmetic-geometric inequality gives

|φ(k)φ(k')| ≤ ½[|φ(k)|² k²/k'² + |φ(k')|² k'²/k²].

The two terms give equal integrals after k and k' are exchanged. Therefore

⟨1/r⟩ ≤ (1/2π²) ∫|φ(k)|² k² I(k) d³k, I(k) = ∫ d³k'/(k'²|k−k'|²).

Integrating over angles, with t = k'/k,

I(k) = (2π/k) ∫₀^∞ ln|(1+t)/(1−t)| dt/t = (2π/k)(π²/2) = π³/k.

For the value π²/2, note that t → 1/t makes the ranges below and above t = 1 equal, and the series of the logarithm gives 2Σ1/(2m+1)² = π²/4 for each, with m = 0, 1, 2, …. Hence

⟨1/r⟩ ≤ (π/2)⟨|p|⟩/ħ.

For a spinor this is summed over components. The attraction ζħc⟨1/r⟩ is then at most (πζ/2)c⟨|p|⟩, while the kinetic energy is at least c⟨|p|⟩. For ζ ≤ 2/π, that is up to Z = 87, the projected energy is not negative. This condition is sufficient; the estimate does not say where stability is lost.

With a lower bound in hand, the constrained search makes sense:

F₊[n] = inf ⟨Ψ|T + W|Ψ⟩ over Λ₊Ψ = Ψ with density n,
E₊[v] = inf_n {F₊[n] + ∫vn d³r}.

Densities that no positive-energy state can produce are assigned F₊ = +∞. The second line merely groups the trial states by density, and needs no theorem about uniqueness.

The uniqueness theorem needs an extra step. Suppose v and v' have ground states in this space with the same density. Both Hohenberg-Kohn differences then vanish, so Ψ' is also a ground state for v. Subtracting the two projected eigenvalue equations gives

Λ₊[Σ_i(v − v')(r_i) − C]Ψ' = 0, C = E₊[v] − E₊[v'].

Without Λ₊ one would divide by Ψ' wherever it is non-zero and conclude that v − v' is constant. With Λ₊ the bracket acting on Ψ' might lie wholly outside the positive-energy space. What has been shown is that equal densities imply shared ground states. That v − v' is constant requires a further proof.

In the two wells the projected minima are −1.21 and −2.07 mc², and they change by about 10⁻⁵ mc² when the momentum cutoff is raised from 31 to 40 mc. The Hohenberg-Kohn differences are now positive: 0.036 mc² for D(1,2) and 0.039 mc² for D(2,1).

The minima lie well below the gap levels, and even below −mc². This is no collapse, and its direction can be derived. Let the basis have M positive and M negative free states. The term −λg can only lower each eigenvalue, so the lowest M eigenvalues of h stay at or below −mc². Eigenvalue number M+1 starts at +mc² and is found inside the gap in both wells, so it is the gap level. The lowest M+1 eigenvectors span a space of dimension M+1, which must share at least one vector with the M-dimensional positive-energy space, since the total dimension is 2M. For that vector ⟨h⟩ cannot exceed the gap level, so neither can the projected minimum. The free projection therefore defines a different model, here lower by 0.7 and 1.2 mc². A lower bound does not by itself guarantee accurate energies in strong fields.

**4. Why the projector must not follow the potential**

It is tempting to use the positive-energy states of h_v itself, which in our wells means the gap level and everything above it. The gap level is then the minimum for each v separately. But the proof compares two potentials, and the admissible space now changes between them. The gap state of well 2 has 13.6% of its weight in the lower continuum of well 1, so it is not an allowed trial state there. Projecting it would produce another state, in general with another density, and the term ∫(v − v')n' in (1) would no longer apply. The search for F would also depend on v through its domain, so F would not be universal.

**5. Second repair: a filled sea**

In Fock space the lower continuum can be kept and occupied. Take the same finite orbital space and consider states with M+Q fermions, where Q is the number of electrons minus positrons. A hole in the sea counts as a positron. Fixing Q fixes the sector for every v, provided the orbital space is also fixed. The sector has finite dimension, so its Hamiltonian has a true minimum. If n is the full density, sea included, then

E_Q[v] ≤ E_Q[v'] + ∫(v − v')n' d³r.

Subtracting the density of the free sea from n, and the matching term ∫vn_free from the energy, changes both sides equally. The inequality also survives a v-independent interaction, as long as the cutoff is fixed.

Without interaction, one sees how the sea removes the dangerous terms. For Q = 1 let w_k, between 0 and 1, be the occupation of eigenstate k of h_a in the trial state built from well b. The w_k add up to M+1. With the gap level E_a as reference,

D_sea(a,b) = Σ_{k>M+1} w_k(ε_k − E_a) + Σ_{k≤M+1} (1−w_k)(E_a − ε_k) ≥ 0.

A lower state now contributes through its missing occupation, with a positive sign. The single electron of section 2 lowered its energy through its overlap with those states; here the Pauli principle forbids that lowering because they are already occupied. For the two wells, D_sea(1,2) = 0.066 mc² and D_sea(2,1) = 0.068 mc².

Could the manuscript simply cut off the one-electron problem instead? A finite basis does give it a lowest eigenvalue. For well 1, however, this eigenvalue moves from −32.3 to −40.7 mc² when the cutoff is raised from 31 to 40 mc. It belongs to the lower continuum and follows the cutoff, so its energy has no limit when the cutoff is removed. Over the same change, the energy of the filled sea plus one electron, measured from the free vacuum with the free-sea density subtracted, stays at −1.698 mc². The numerical check checks this contrast for both wells, together with the signs of all the differences quoted here.

The stability of that number belongs to this non-interacting, one-dimensional model. In three dimensions the second-order response of the filled sea to a potential grows with the logarithm of the cutoff, even without interaction. Removing the cutoff there calls for a renormalisation, and the inequality would have to be shown to survive that limit. The finite-cutoff argument does not prove this.

**Requested revision**

The manuscript should state its space of admissible states before it invokes a variational principle, and show that this space is the same for all potentials compared. With the fixed free projector it may claim a universal constrained-search functional, and a variational energy for every v that leaves the projected energy bounded below. With the filled sea it may claim the Hohenberg-Kohn inequality at fixed charge and cutoff, for a density that includes vacuum polarisation. The sentence "the form of T was never used" should be removed: the lower bound is a property of T and of the space on which it acts.

Computed results

```
electron rest energy m c^2 = 510.999 keV
hbar c / a0 = 3728.94 eV
H 1s density: integral q_z^2 dz = 0.312500 / a0
<T> j=1, from definition = -1.96349 hbar c/a0
<T> j=5, from definition = -9.81746 hbar c/a0
nuclear attraction at this density = -27.211 eV
<h> of collapsing spinor, j=1 = -7.349 keV
<h> of collapsing spinor, j=10 = -73.245 keV
<h> of collapsing spinor, j=100 = -732.203 keV
<h> of collapsing spinor, j=1000 = -7321.783 keV
true Dirac 1s energy, Z=1 = 510.985 keV
overlap of phi_1 and phi_2 = 4.4e-08
two electrons: direct term = 17.01 eV
two electrons: exchange term = 2.64 eV
two electrons: repulsion = 14.37 eV
field Z=80: own 1s 0.81191, 1s of Z'=60 0.82798 mc^2
field Z=60: own 1s 0.89905, 1s of Z'=80 0.91685 mc^2
logarithmic integral = 4.93480 (pi^2/2 = 4.93480)
1s test: <1/r> = 1.0000, (pi/2)<|p|>/hbar = 1.3333 1/a0
projected bound holds up to Z = 87.24
reduced Compton length = 0.3862 pm
well width = 0.15 hbar/mc, box = 30.0 hbar/mc
momentum cutoffs = 31.42, 39.79 mc
Well 1: strength 2.6 hbar c, depth 6.915 mc^2
  gap energy: plane waves -0.533535, shooting -0.533535 mc^2
  lowest eigenvalue, two cutoffs: -32.28, -40.66 mc^2
  free-projected minimum, two cutoffs: -1.20876, -1.20877 mc^2
  sea + 1 electron above free vacuum, two cutoffs: -1.69849, -1.69850 mc^2
Well 2: strength 3.2 hbar c, depth 8.511 mc^2
  gap energy: plane waves -0.896049, shooting -0.896049 mc^2
  lowest eigenvalue, two cutoffs: -32.86, -41.23 mc^2
  free-projected minimum, two cutoffs: -2.06723, -2.06724 mc^2
  sea + 1 electron above free vacuum, two cutoffs: -2.79866, -2.79869 mc^2
HK differences, H of well 1, state of well 2:
  gap state = -0.09277 mc^2 = -47.41 keV
  negative-energy weight = 0.13555
  negative part = -0.11478, positive part = 0.02201 mc^2
  free-projected state = 0.03617 mc^2
  filled sea + 1 electron = 0.06609 mc^2
HK differences, H of well 2, state of well 1:
  gap state = -0.06387 mc^2 = -32.64 keV
  negative-energy weight = 0.13250
  negative part = -0.09598, positive part = 0.03212 mc^2
  free-projected state = 0.03930 mc^2
  filled sea + 1 electron = 0.06787 mc^2
```
